# Longitudinal rolls in a channel heated from below: comments on the threshold

**Premises and notation.** Gas flows along $x$ between rigid plates at $z=0$ (temperature $T_h$) and $z=d$ (temperature $T_c<T_h$). Gravity $g$ points along $-z$. The plates are isothermal and unbounded in $x$ and $y$. The Boussinesq equations hold: viscosity $\nu$, thermal diffusivity $\kappa$ and expansion coefficient $\beta$ are constant, density varies in the buoyancy term alone, and viscous heating is left out. With $\Delta T=T_h-T_c$ and mean velocity $U_m$,

$$\mathrm{Ra}=\frac{g\beta\,\Delta T\,d^3}{\nu\kappa},\qquad \mathrm{Pr}=\frac{\nu}{\kappa},\qquad \mathrm{Re}=\frac{U_m d}{\nu}.$$

Units are $d$ for length, $d^2/\kappa$ for time, $\kappa/d$ for velocity, $\Delta T$ for temperature and $\rho_0\nu\kappa/d^2$ for pressure.

## 1. "The base state is Poiseuille flow plus conduction"

Buoyancy does not bend the velocity profile. The conduction temperature falls linearly with $z$, so its buoyancy depends on $z$ alone and is balanced by a pressure that depends on $z$ alone. The streamwise balance keeps a constant pressure gradient against viscosity, which gives a parabola. The flow carries no heat into the balance either, because the base temperature does not vary along $x$. In the chosen units

$$U=\mathrm{Re}\,\mathrm{Pr}\,f(z),\qquad f=6z(1-z),\qquad \frac{dT}{dz}=-1,$$

where the factor 6 makes the mean of $f$ equal to 1.

## 2. "For streamwise-uniform disturbances the flow drops out"

Let $(u,v,w)$, $p$ and $\theta$ be small disturbances. The linearised equations contain the throughflow in two places: as advection $U\,\partial_x$ of every disturbance, and as the term $U'w$ in the $x$-momentum equation. Setting $\partial_x=0$ for velocity and temperature removes the first. What remains is

$$\mathrm{Pr}^{-1}\partial_t u=\nabla^2u-\mathrm{Re}\,f'w,$$
$$\mathrm{Pr}^{-1}\partial_t v=-\partial_yp+\nabla^2v,\qquad \mathrm{Pr}^{-1}\partial_t w=-\partial_zp+\nabla^2w+\mathrm{Ra}\,\theta,$$
$$\partial_yv+\partial_zw=0,\qquad \partial_t\theta=\nabla^2\theta+w.$$

Could $\partial_xp$ survive in the first line? The $y$ and $z$ equations make $\partial_yp$ and $\partial_zp$ independent of $x$, so $\partial_xp$ is independent of $y$ and $z$. The $x$ equation makes it independent of $x$ as well. A spatially constant gradient has no component at a spanwise wavenumber $k\neq0$, and rolls have $k\neq0$.

The coupling now runs one way: $w$ drives $u$, but $u$ appears in no other equation. The equations for $(v,w,\theta)$ contain no $\mathrm{Re}$.

## 3. "Hence the neutral curve is that of gas at rest"

One-way coupling must still be turned into a statement about growth rates. Take modes proportional to $e^{\sigma t+iky}$ with $k>0$ and write $D=d/dz$. Continuity gives $v=iDw/k$. The $y$ equation then gives

$$p=\frac{1}{k^2}\left(D^2-k^2-\frac{\sigma}{\mathrm{Pr}}\right)Dw.$$

Putting this into the $z$ equation and multiplying by $-k^2$ yields

$$\left(D^2-k^2-\frac{\sigma}{\mathrm{Pr}}\right)(D^2-k^2)w=k^2\,\mathrm{Ra}\,\theta,\qquad (D^2-k^2-\sigma)\theta=-w,$$
$$\left(D^2-k^2-\frac{\sigma}{\mathrm{Pr}}\right)u=\mathrm{Re}\,f'w.$$

At both plates $w=Dw=\theta=u=0$; the condition on $Dw$ is $v=0$.

There are two kinds of mode.

- If $w=\theta=0$, then $u$ satisfies a homogeneous equation, and $\sigma=-\mathrm{Pr}(k^2+n^2\pi^2)$ with $n=1,2,\dots$ These modes decay at every $\mathrm{Re}$.
- Otherwise $\sigma$ is fixed by the first two equations, which are free of $\mathrm{Re}$. Conversely, a solution of these two with $\sigma\ge0$ extends to a full mode: the operator acting on $u$ is then invertible, since $\sigma$ is not among the decaying values above.

For gas at rest, a horizontal wavevector can be turned into the $y$ direction by rotating the axes. Its modes obey the same system with $\mathrm{Re}=0$. The neutral and growing modes therefore have the same $\sigma$ with and without throughflow.

The flow does change the shape of the mode. At $\sigma=0$ the last equation is linear in $\mathrm{Re}$, so for fixed $w$ the streamwise velocity $u$ is proportional to $\mathrm{Re}$. The Reynolds number enters the eigenfunction and leaves the threshold alone.

## 4. "Set $\sigma=0$ to find the threshold"

This step needs two facts: growth cannot begin as an oscillation, and the lowest $\mathrm{Ra}$ with $\sigma=0$ separates decay from growth.

Put $\varphi=\sqrt{\mathrm{Ra}}\,\theta$ and $\mathbf q=(v,w)$. Angle brackets denote the average over the height and one spanwise period. Then

$$\mathrm{Pr}^{-1}\partial_t\mathbf q=-\nabla p+\nabla^2\mathbf q+\sqrt{\mathrm{Ra}}\,\varphi\,\hat{\mathbf z},\qquad \partial_t\varphi=\nabla^2\varphi+\sqrt{\mathrm{Ra}}\,w.$$

Multiply by a second admissible field $(\mathbf q',\varphi')$ and average. The pressure term vanishes because $\mathbf q'$ is divergence-free and zero at the plates. The right-hand side becomes

$$-\langle\nabla\mathbf q':\nabla\mathbf q\rangle-\langle\nabla\varphi'\cdot\nabla\varphi\rangle+\sqrt{\mathrm{Ra}}\,\langle w'\varphi+\varphi'w\rangle,$$

which is symmetric in the two fields. So is the weight $\langle\mathbf q'\cdot\mathbf q\rangle/\mathrm{Pr}+\langle\varphi'\varphi\rangle$ on the left. Growth rates of a symmetric problem are real, and the largest is the maximum of

$$\frac{\sqrt{\mathrm{Ra}}\,B-\mathcal D}{E},\qquad B=2\langle w\varphi\rangle,\quad \mathcal D=\langle|\nabla\mathbf q|^2+|\nabla\varphi|^2\rangle,\quad E=\frac{\langle|\mathbf q|^2\rangle}{\mathrm{Pr}}+\langle\varphi^2\rangle.$$

The layer has finite height, so at fixed $k$ the spectrum is discrete and the maximum is attained. Let $\sqrt{\mathrm{Ra}_1(k)}$ be the minimum of $\mathcal D/B$ over fields with $B>0$. For $\mathrm{Ra}<\mathrm{Ra}_1$ the quotient is negative for every field. At $\mathrm{Ra}_1$ its maximum is zero, and above $\mathrm{Ra}_1$ it is positive. Thus $\mathrm{Ra}_1(k)$ is the lowest $\mathrm{Ra}$ with a solution at $\sigma=0$, and growth sets in as it is passed.

## 5. "The characteristic equation follows"

At $\sigma=0$ the pair to solve is

$$(D^2-k^2)^2w=k^2\,\mathrm{Ra}\,\theta,\qquad (D^2-k^2)\theta=-w.$$

Expand $w=\sum w_n\sin n\pi z$ and $\theta=\sum\theta_n\sin n\pi z$, and let $P_n=n^2\pi^2+k^2$. The second equation gives $\theta_n=w_n/P_n$.

The first equation hides a trap: $D^2w$ does not have to vanish at the plates, so $D^4$ may not be applied term by term. Take $w$ even about mid-height, with $D^2w=C$ at both plates, and $n$ odd. Four integrations by parts give

$$\int_0^1(D^4w)\sin n\pi z\,dz=n^4\pi^4\int_0^1w\sin n\pi z\,dz+2n\pi C.$$

Sine coefficients are twice these integrals, so

$$P_n^2w_n+4n\pi C=\frac{k^2\mathrm{Ra}}{P_n}\,w_n\quad\Longrightarrow\quad w_n=-\frac{4n\pi C\,P_n}{P_n^3-k^2\mathrm{Ra}}.$$

The condition left over is no slip, $Dw(0)=\sum n\pi w_n=0$. The terms of this sum fall off as $n^{-2}$, so differentiating the series is allowed. If $C$ were zero, $w$ would be a single sine, which violates no slip. Hence $C\neq0$ and

$$S\equiv\sum_{n=1,3,5,\dots}\frac{n^2\pi^2P_n}{P_n^3-k^2\mathrm{Ra}}=0.$$

## 6. "Take the lowest root"

The series shows where that root lies. Below $\mathrm{Ra}=P_1^3/k^2$ every term is positive, so there is no root. Between $P_1^3/k^2$ and $P_3^3/k^2$ each term increases with $\mathrm{Ra}$, and $S$ runs from $-\infty$ to $+\infty$: there is exactly one root.

For $w$ odd about mid-height the same steps give the same sum over $n=2,4,\dots$ Its roots lie above

$$\frac{P_2^3}{k^2}\ge\frac{27}{4}(2\pi)^4,$$

with the minimum at $k^2=2\pi^2$. This bound is 1.052 × 10⁴, which exceeds the even threshold found below.

To evaluate the root, set $s=(k^2\mathrm{Ra})^{1/3}$ and use

$$\frac{3sP_n}{P_n^3-s^3}=\frac{1}{P_n-s}-\frac{e^{-i\pi/3}}{P_n+se^{i\pi/3}}-\frac{e^{i\pi/3}}{P_n+se^{-i\pi/3}}.$$

Each denominator has the form $\lambda^2+n^2\pi^2$. Write $n^2\pi^2/(\lambda^2+n^2\pi^2)=1-\lambda^2/(\lambda^2+n^2\pi^2)$. The constants cancel because $1-2\cos(\pi/3)=0$. The rest is summed with the partial-fraction expansion

$$\sum_{n=1,3,5,\dots}\frac{4\lambda^2}{\lambda^2+n^2\pi^2}=\lambda\tanh\frac{\lambda}{2}.$$

On the branch in question $s>P_1>k^2$, so $m=\sqrt{s-k^2}$ is real. With

$$a,b=\sqrt{\tfrac12\left[\sqrt{k^4+k^2s+s^2}\pm\left(k^2+\tfrac{s}{2}\right)\right]}$$

(upper sign for $a$), so that $(a+ib)^2=k^2+se^{i\pi/3}$, the result is

$$12\,s\,S=m\tan\frac m2+\frac{(a+\sqrt3\,b)\sinh a+(\sqrt3\,a-b)\sin b}{\cosh a+\cos b}=0.$$

## 7. "Minimise over the wavenumber"

Since $\mathrm{Ra}_1(k)>P_1^3/k^2$, wavenumbers outside the interval from 0.830 to 5.02 have thresholds above the value $\mathrm{Ra}_c$ given below. The search is confined to that interval. Roots of the characteristic equation are:

| $k$ | $\mathrm{Ra}_1(k)$ |
|---|---|
| 1 | 5854 |
| 2 | 2177 |
| 3 | 1711 |
| 4 | 1879 |
| 5 | 2439 |

The sampled roots fall up to $k=3$ and then rise. A parabola through the roots at $k=$ 3.12 and at a distance 0.02 on either side has its vertex at $k_c=$ 3.116. The root there is

$\mathrm{Ra}_c=$ 1708.

By comments 2 and 3 this number holds for longitudinal rolls at every $\mathrm{Re}$ for which the laminar base flow is the reference state. It ranks no other disturbances: if $\partial_x\neq0$, the advection terms $U\,\partial_x$ remain and the reduction does not apply.

## 8. "Rolls start there"

Linear theory leaves open whether rolls of finite size could persist below $\mathrm{Ra}_c$. For streamwise-uniform disturbances, periodic in $y$ and with the mean pressure gradients held fixed, they cannot.

The nonlinear terms are then $\mathbf q\cdot\nabla$ acting on $\mathbf q$, $\varphi$ and $u$. The equations for $\mathbf q$ and $\varphi$ still do not contain $u$. Multiplied by the advected field and averaged, the nonlinear terms vanish, because $\mathbf q$ is divergence-free and zero at the plates. What is left is

$$\frac12\frac{dE}{dt}=\sqrt{\mathrm{Ra}}\,B-\mathcal D\le-\left(1-\sqrt{\frac{\mathrm{Ra}}{\mathrm{Ra}_c}}\right)\mathcal D.$$

The inequality is comment 4 applied to each spanwise wavenumber and summed. The part with $k=0$ has $w=0$ by continuity and adds nothing to $B$. All fields vanish at the plates, so $\mathcal D\ge\pi^2\min(1,\mathrm{Pr})\,E$, and $E$ decays exponentially when $\mathrm{Ra}<\mathrm{Ra}_c$. The forcing $\mathrm{Re}\,f'w$ of $u$ decays with it, and viscosity then removes $u$.

## 9. Illustration: argon above a hot copper foil

Argon flows through a channel of height 20 mm above a flat copper foil at 1300 K. The upper plate is at 1250 K. The gas is modelled as ideal, with atomic mass 39.95 amu, an assumed viscosity $\mu=$ 6 × 10⁻⁵ Pa s and an assumed Prandtl number of 0.67. Properties are taken at the mean temperature $T_0=$ 1275 K, and $g=$ 9.81 m/s².

For an ideal gas at fixed pressure $\beta=1/T_0$, and $\rho=p\,m_{\mathrm{Ar}}/(k_BT_0)$. With $\nu=\mu/\rho$ and $\kappa=\nu/\mathrm{Pr}$,

$$\mathrm{Ra}=\frac{g\,\Delta T\,d^3\,\mathrm{Pr}\,\rho^2}{T_0\,\mu^2}.$$

At 100 kPa this is 81.3, below $\mathrm{Ra}_c$, so longitudinal rolls decay in the model. At fixed temperatures $\mathrm{Ra}$ grows as $p^2$, and the threshold pressure is

$$p_c=p\,\sqrt{\frac{\mathrm{Ra}_c}{\mathrm{Ra}}},$$

which gives 458 kPa. At that pressure, mean velocities of 0.1 m/s and 0.4 m/s correspond to $\mathrm{Re}=$ 57.6 and $\mathrm{Re}=$ 230. Both flows share the same threshold pressure for longitudinal rolls, and the same spanwise period $2\pi d/k_c=$ 40.3 mm for one pair of rolls.